# Quasi-bound levels of a double barrier by complex Newton iteration: test program

```python
# Result under test: zeros E_p = E_r - i*Gamma/2 of the outgoing-wave function F(E)
# of a layered double barrier give the transmission linewidth:
#   FWHM = Gamma * (1 + (b + a^2/4) Gamma^2/4 + ...),  Gamma = -2 Im E_p,
# where T(E)|E-E_p|^2 is proportional to 1 + a x + b x^2, x = E-E_r.
# Units: eV, nm, electron masses. C = hbar^2/(2 m_e). A layer is (thickness, mass,
# potential); a lead is (mass, potential). psi and psi'/mass are continuous.
import numpy as np
from numpy.polynomial import legendre as leg
from scipy import constants as sc
from scipy.linalg import eig
from scipy.optimize import brentq, minimize_scalar

C = sc.hbar**2 / (2 * sc.m_e) / sc.e * 1e18


def lead_k(E, mass, V, rule="vertical"):
    """Lead wavenumber; the vertical cut keeps open leads outgoing, closed ones decaying."""
    E = np.asarray(E, complex)
    principal = np.sqrt(mass * (E - V) / C)
    if rule == "principal":
        return principal
    return np.where(E.real > V, principal, 1j * np.sqrt(mass * (V - E) / C))


def outgoing(E, stack, leads, sign=(1, 1), rule="vertical"):
    """F(E) and its analytic energy derivative."""
    E = np.asarray(E, complex)
    (mL, VL), (mR, VR) = leads
    kL = sign[0] * lead_k(E, mL, VL, rule)
    kR = sign[1] * lead_k(E, mR, VR, rule)
    dkL, dkR = mL / (2 * C * kL), mR / (2 * C * kR)
    psi, dpsi = 1 + 0 * E, 0 * E
    phi, dphi = -1j * kL / mL, -1j * dkL / mL
    for d, m, V in stack:
        s = m * (E - V) / C
        k = np.sqrt(s)
        c, S = np.cos(k * d), np.sin(k * d) / k
        ds = m / C
        dc, dS = -d * S / 2 * ds, (d * c - S) / (2 * s) * ds
        low, dlow = -s * S / m, -(S + d * c) / (2 * m) * ds
        new_psi = c * psi + m * S * phi
        new_phi = low * psi + c * phi
        new_dpsi = dc * psi + c * dpsi + m * (dS * phi + S * dphi)
        new_dphi = dlow * psi + low * dpsi + dc * phi + c * dphi
        psi, phi, dpsi, dphi = new_psi, new_phi, new_dpsi, new_dphi
    F = phi - 1j * kR / mR * psi
    dF = dphi - 1j * (dkR * psi + kR * dpsi) / mR
    return F, dF


def newton(E, stack, leads, sign=(1, 1), rule="vertical", history=None):
    E = complex(E)
    for _ in range(40):
        F, dF = outgoing(E, stack, leads, sign, rule)
        step = complex(F / dF)
        E -= step
        if history is not None:
            history.append((E, abs(step)))
        if abs(step) < 1e-13:
            return E
    raise AssertionError("Newton iteration did not converge")


def transmission(E, stack, leads):
    F, _ = outgoing(E, stack, leads)
    q = [np.sqrt(m * (E - V) / C) / m for m, V in leads]
    return float(4 * q[0] * q[1] / abs(F)**2)


def line_shape(f, pole):
    """Peak position, height and full width at half maximum of f near a pole."""
    G = -2 * pole.imag

    def scaled(x):
        return float(f(pole.real + G * x))
    x0 = minimize_scalar(lambda x: -scaled(x), bounds=(-0.5, 0.5),
                         method="bounded", options={"xatol": 1e-9}).x
    top = scaled(x0)
    lo = brentq(lambda x: scaled(x) - top / 2, x0 - 1.5, x0, xtol=1e-13)
    hi = brentq(lambda x: scaled(x) - top / 2, x0, x0 + 1.5, xtol=1e-13)
    return pole.real + G * x0, top, G * (hi - lo)


def partial_widths(E, stack, leads):
    """Outgoing current through each edge times hbar, divided by the norm inside the layers."""
    (mL, VL), (mR, VR) = leads
    kL, kR = complex(lead_k(E, mL, VL)), complex(lead_k(E, mR, VR))
    x, w = leg.leggauss(24)
    psi, phi, norm = 1.0, -1j * kL / mL, 0.0
    for d, m, V in stack:
        k = np.sqrt(complex(m * (E - V) / C))
        pos = np.append(d * (x + 1) / 2, d)
        wave = np.cos(k * pos) * psi + m * np.sin(k * pos) / k * phi
        norm += d / 2 * np.sum(w * abs(wave[:-1])**2)
        phi = np.cos(k * d) * phi - k * np.sin(k * d) / m * psi
        psi = wave[-1]
    return 2 * C * kL.real / mL / norm, 2 * C * kR.real / mR * abs(psi)**2 / norm


def elements(stack, degree):
    """Polynomial finite-element Hamiltonian and overlap, without edge terms."""
    nodes = -np.cos(np.pi * np.arange(degree + 1) / degree)
    coef = np.linalg.inv(leg.legvander(nodes, degree))
    x, w = leg.leggauss(degree + 2)
    B = leg.legvander(x, degree) @ coef
    D = leg.legvander(x, degree - 1) @ leg.legder(coef)
    size = degree * len(stack) + 1
    H, S = np.zeros((size, size)), np.zeros((size, size))
    for i, (d, m, V) in enumerate(stack):
        part = slice(i * degree, (i + 1) * degree + 1)
        overlap = d / 2 * B.T @ (w[:, None] * B)
        H[part, part] += C / m * 2 / d * D.T @ (w[:, None] * D) + V * overlap
        S[part, part] += overlap
    return H, S


def element_poles(stack, m0, degree):
    """Outgoing states with the lead wavenumber as a quadratic eigenvalue."""
    H, S = elements(stack, degree)
    n = len(H)
    edge = np.zeros((n, n))
    edge[0, 0] = edge[-1, -1] = 1
    A = np.block([[np.zeros((n, n)), np.eye(n)], [-H, 1j * C / m0 * edge]])
    B = np.block([[np.eye(n), np.zeros((n, n))], [np.zeros((n, n)), -C / m0 * S]])
    k = eig(A, B, right=False)
    k = k[np.isfinite(k) & (k.real > 1e-6)]
    return C * k**2 / m0


def element_transmission(E, stack, m0, degree=14):
    H, S = elements(stack, degree)
    k = np.sqrt(m0 * E / C)
    A = (H - E * S).astype(complex)
    A[0, 0] -= 1j * k * C / m0
    A[-1, -1] -= 1j * k * C / m0
    source = np.zeros(len(H), complex)
    source[0] = -2j * k * C / m0
    return abs(np.linalg.solve(A, source)[-1])**2


def zero_count(stack, leads, sign, bottom, top):
    corners = [0.02 + 1j * bottom, 0.85 + 1j * bottom, 0.85 + 1j * top, 0.02 + 1j * top]
    path = np.concatenate([np.linspace(corners[i], corners[(i + 1) % 4], 20000)
                           for i in range(4)])
    F, _ = outgoing(path, stack, leads, sign)
    return int(round(np.sum(np.angle(F[1:] / F[:-1])) / (2 * np.pi)))


def tilted(stack, drops, slices):
    """Staircase for a linear potential change across every layer."""
    result, base = [], 0.0
    for (d, m, V), drop in zip(stack, drops):
        for i in range(slices):
            result.append((d / slices, m, V + base + drop * (i + 0.5) / slices))
        base += drop
    return result, base


# Rough typical SiC values: 3C wells and leads, 4H barriers, growth along the stacking axis.
ml, mt, mb, V0 = 0.68, 0.25, 0.33, 0.90
mw = 3 / (1 / ml + 2 / mt)
well, barrier, bilayer = 2.0, 1.0, 0.25
leads = ((mw, 0.0), (mw, 0.0))


def double_barrier(b=barrier, w=well, V=V0, m_bar=mb):
    return [(b, m_bar, V), (w, mw, 0.0), (b, m_bar, V)]


def thick_levels():
    def phase(E):
        k, kap = np.sqrt(mw * E / C), np.sqrt(mb * (V0 - E) / C)
        return k * well + 2 * np.arctan(k * mb / (kap * mw))
    found, n = [], 1
    while phase(V0 * (1 - 1e-12)) > n * np.pi:
        found.append(brentq(lambda E: phase(E) - n * np.pi, 1e-9, V0 * (1 - 1e-12)))
        n += 1
    return found


stack = double_barrier()
print(f"3C growth mass {mw:.4f}, 4H growth mass {mb:.2f} m_e")
print(f"valley masses: ml {ml:.2f}, mt {mt:.2f} m_e")
print(f"well {well:.1f} nm, barriers {barrier:.1f} nm, height {V0:.2f} eV")
print(f"C = hbar^2/(2 m_e) = {C:.6f} eV nm^2")
seeds = thick_levels()
trace = []
poles = [newton(seeds[0], stack, leads, history=trace)]
poles += [newton(E, stack, leads) for E in seeds[1:]]
print(f"Newton, level 1, seed {seeds[0]:.8f} eV:")
for i, (E, step) in enumerate(trace, 1):
    print(f" {i}: Re E {E.real:.10f}, -2 Im E {-2*E.imag:.10f}, step {step:.1e} eV")

# Derivative and quadratic convergence.
p1 = poles[0]
G1 = -2 * p1.imag
E, h = 0.3 - 0.01j, 1e-5
numeric = (outgoing(E + h, stack, leads)[0] - outgoing(E - h, stack, leads)[0]) / (2 * h)
exact = outgoing(E, stack, leads)[1]
assert abs(numeric / exact - 1) < 1e-6
second = (outgoing(p1 + h, stack, leads)[1] - outgoing(p1 - h, stack, leads)[1]) / (2 * h)
constant = abs(second / (2 * outgoing(p1, stack, leads)[1]))
F, dF = outgoing(p1 + 1e-4, stack, leads)
ratio = abs(1e-4 - F / dF) / 1e-8
assert abs(ratio / constant - 1) < 0.02
print(f"Newton error constant: measured {ratio:.3f}, F''/2F' {constant:.3f} 1/eV")

# Independent poles, transmission and pole count.
fine, coarse = element_poles(stack, mw, 14), element_poles(stack, mw, 8)
for p in poles:
    assert np.min(abs(fine - p)) < 1e-8
nearest = [x[np.argmin(abs(x - p1))] for x in (coarse, fine)]
print(f"element pole shift, degree 8 to 14: {abs(nearest[1]-nearest[0]):.1e} eV")
print(f"element minus Newton pole: {abs(nearest[1]-p1):.1e} eV")
for E in [0.10, p1.real, 0.40, poles[1].real]:
    assert abs(element_transmission(E, stack, mw) / transmission(E, stack, leads) - 1) < 1e-7
count = zero_count(stack, leads, (1, 1), -0.05, 0.02)
inside = np.sum((fine.real > 0.02) & (fine.real < 0.85) & (fine.imag > -0.05)
                & (fine.imag < 0.02))
physical = zero_count(stack, leads, (-1, -1), -0.05, 0.0)
assert count == inside == len(poles) and physical == 0
print(f"contour count: outgoing {count}, physical lower sheet {physical}")


def correction(stack, pole):
    """Width correction and peak shift predicted from the smooth numerator."""
    h, Er, G = 1e-3, pole.real, -2 * pole.imag
    g = [transmission(Er + x, stack, leads) * abs(Er + x - pole)**2 for x in (-h, 0, h)]
    a = (g[2] - g[0]) / (2 * h * g[1])
    b = (g[2] - 2 * g[1] + g[0]) / (2 * h**2 * g[1])
    return a, b, (b + a**2 / 4) * G**2 / 4, a * G**2 / 8


for n, p in enumerate(poles, 1):
    G = -2 * p.imag
    peak, top, width = line_shape(lambda E: transmission(E, stack, leads), p)
    parts = partial_widths(p, stack, leads)
    assert abs(sum(parts) / G - 1) < 1e-8
    assert abs(top - 1) < 1e-8
    assert abs(width / G - 1) < (1e-3 if n == 1 else 0.2)
    life = sc.hbar / (G * sc.e) * 1e15
    print(f"level {n}: E_r {p.real:.8f} eV, lifetime {life:.2f} fs")
    print(f" Gamma {1e3*G:.7f}, FWHM {1e3*width:.7f} meV, T peak {top:.6f}")
    if n == 1:
        a, b, dev, shift = correction(stack, p)
        assert abs((peak - p.real) - shift) < 0.1 * abs(shift)
        print(f" a {a:.3f} 1/eV, b {b:.2f} 1/eV^2")
        print(f" peak-E_r {1e6*(peak-p.real):.4f}, predicted {1e6*shift:.4f} ueV")

print("level 1: barrier nm, Gamma meV, FWHM/Gamma-1, prediction")
for b in (0.5, 1.0, 1.5):
    trial = double_barrier(b=b)
    p = newton(seeds[0], trial, leads)
    assert abs(p.real - seeds[0]) < 0.05
    G = -2 * p.imag
    width = line_shape(lambda E: transmission(E, trial, leads), p)[2]
    a, curv, dev, _ = correction(trial, p)
    if b >= 1:
        assert abs(width / G - 1 - dev) < 0.1 * (abs(curv) + a**2 / 4) * G**2 / 4
    print(f" {b:.1f}  {1e3*G:.6f}  {width/G-1:.4e}  {dev:.4e}")

# Bias gives unequal partial widths and tests reversed lead branches.
bias, length = 0.15, 2 * barrier + well
drops = [-bias * layer[0] / length for layer in stack]
biased = []
for slices in (10, 20):
    tilt, end = tilted(stack, drops, slices)
    lead_bias = ((mw, 0.0), (mw, end))
    biased.append(newton(p1.real - bias / 2, tilt, lead_bias))
pb = biased[1]
Gb = -2 * pb.imag
assert abs(biased[1] - biased[0]) < 1e-5
GL, GR = partial_widths(pb, tilt, lead_bias)
assert abs((GL + GR) / Gb - 1) < 1e-8
_, top, width = line_shape(lambda E: transmission(E, tilt, lead_bias), pb)
assert abs(top / (4 * GL * GR / Gb**2) - 1) < 0.01
assert abs(width / Gb - 1) < 0.01
mixed = newton(pb.real, tilt, lead_bias, sign=(-1, 1))
incoming = newton(pb.real, tilt, lead_bias, sign=(-1, -1))
assert abs(-2 * mixed.imag - (GR - GL)) < 0.02 * Gb
assert abs(incoming - pb.conjugate()) < 1e-10
print(f"bias {bias:.2f} V: E_r {pb.real:.6f} eV, Gamma {1e3*Gb:.5f} meV")
print(f" staircase shift, 10 to 20 slices: {abs(biased[1]-biased[0]):.1e} eV")
print(f" left {1e3*GL:.5f}, right {1e3*GR:.5f}, FWHM {1e3*width:.5f} meV")
print(f" T peak {top:.5f}, from partial widths {4*GL*GR/Gb**2:.5f}")
print(f" -2 Im E, left reversed {-2e3*mixed.imag:.5f} meV")
print(f" -2 Im E, both reversed {-2e3*incoming.imag:.5f} meV")

# A closed right lead distinguishes the decaying branch from the principal root.
closed = ((mw, 0.0), (mw, 0.40))
right = newton(p1.real, stack, closed)
wrong = newton(right, stack, closed, rule="principal")


def delay(E):
    F, dF = outgoing(E, stack, closed)
    return -2 * (dF / F).imag


peak, height, _ = line_shape(delay, right)
Gc = -2 * right.imag
assert abs(height * Gc / 4 - 1) < 0.02
assert abs(peak - right.real) < 0.05 * abs(peak - wrong.real)
print(f"closed lead edge {closed[1][1]:.2f} eV: phase peak {peak:.7f} eV")
print(f" decaying root {right.real:.7f}, principal root {wrong.real:.7f} eV")
print(f" Gamma {1e3*Gc:.5f} meV, peak height*Gamma/4 {height*Gc/4:.5f}")

# Rough sizes of omitted effects, evaluated for level 1.
# The polarization shift is quadratic in the field while the field is small.
# The two-band mass is frozen at the original level energy and uses the indirect 4H gap,
# which need not set the decay in the barrier.
# The in-plane case takes the lighter in-plane direction of the well valley.
temperature, polarization, permittivity = 300.0, 1.0, 9.7
mobility, gap3C, gap4H, mb_plane = 400.0, 2.4, 3.2, 0.31
kT = sc.k * temperature / sc.e
eps = permittivity * sc.epsilon_0
field = polarization * 1e-2 / eps
well_drop = field * 1e-9 * 2 * barrier * well / length
polar, _ = tilted(stack, [-well_drop / 2, well_drop, -well_drop / 2], 20)
soft_mass = mb * (1 - (V0 - p1.real) / gap4H)
plane_barrier = V0 - kT * (1 - mt / mb_plane)
cases = [(f"polarization {polarization:.1f} uC/cm2", polar),
         ("barrier 0.1 eV lower", double_barrier(V=V0 - 0.1)),
         (f"two-band barrier, gap {gap4H:.1f} eV", double_barrier(m_bar=soft_mass)),
         ("in-plane energy kT", double_barrier(V=plane_barrier)),
         (f"well +{bilayer:.2f} nm", double_barrier(w=well + bilayer))]
print("omitted effect: shift of E_r in meV, Gamma ratio")
for name, trial in cases:
    p = newton(p1, trial, leads)
    assert abs(p.real - p1.real) < 0.08
    print(f" {name}: {1e3*(p.real-p1.real):.2f}, {-2*p.imag/G1:.3f}")
tau = mw * sc.m_e * mobility * 1e-4 / sc.e
scatter = sc.hbar / tau / sc.e
print(f"hbar/tau at {mobility:.0f} cm2/Vs: {1e3*scatter:.2f} meV")
print(f"kT at {temperature:.0f} K: {1e3*kT:.2f} meV")
# Biased-well filling assumes the left Fermi level at its band edge and an empty right lead.
# The charging shift puts all the charge in a sheet at mid-well, between perfectly
# screening leads; spreading the charge lowers it, and finite screening raises it.
plane_mass = np.sqrt(mt * (2 * ml + mt) / 3)
density = (3 * plane_mass * sc.m_e * kT * sc.e / (np.pi * sc.hbar**2)
           * np.log1p(np.exp(-pb.real / kT)) * GL / Gb)
charge_shift = sc.e * density * length * 1e-9 / (4 * eps)
print(f"biased well: {density*1e-4:.2e} cm^-2, charging {1e3*charge_shift:.2f} meV")
print(f"bias field {bias/length*10:.3f} MV/cm, bias energy/3C gap {bias/gap3C:.3f}")
print("tests ok")
```

Running it gives:

```
3C growth mass 0.3168, 4H growth mass 0.33 m_e
valley masses: ml 0.68, mt 0.25 m_e
well 2.0 nm, barriers 1.0 nm, height 0.90 eV
C = hbar^2/(2 m_e) = 0.038100 eV nm^2
Newton, level 1, seed 0.15497482 eV:
 1: Re E 0.1543811280, -2 Im E 0.0014187217, step 9.3e-04 eV
 2: Re E 0.1543776235, -2 Im E 0.0014082572, step 6.3e-06 eV
 3: Re E 0.1543776235, -2 Im E 0.0014082578, step 2.9e-10 eV
 4: Re E 0.1543776235, -2 Im E 0.0014082578, step 3.6e-17 eV
Newton error constant: measured 7.370, F''/2F' 7.364 1/eV
element pole shift, degree 8 to 14: 1.0e-14 eV
element minus Newton pole: 9.1e-16 eV
contour count: outgoing 2, physical lower sheet 0
level 1: E_r 0.15437762 eV, lifetime 467.39 fs
 Gamma 1.4082578, FWHM 1.4084564 meV, T peak 1.000000
 a 19.937 1/eV, b 185.01 1/eV^2
 peak-E_r 4.9424, predicted 4.9424 ueV
level 2: E_r 0.58429513 eV, lifetime 29.00 fs
 Gamma 22.7002829, FWHM 22.8753854 meV, T peak 1.000000
level 1: barrier nm, Gamma meV, FWHM/Gamma-1, prediction
 0.5  17.636550  1.5603e-02  1.5163e-02
 1.0  1.408258  1.4102e-04  1.4099e-04
 1.5  0.111334  1.2248e-06  1.2249e-06
bias 0.15 V: E_r 0.078480 eV, Gamma 1.49844 meV
 staircase shift, 10 to 20 slices: 3.0e-06 eV
 left 0.38044, right 1.11800, FWHM 1.49871 meV
 T peak 0.75732, from partial widths 0.75772
 -2 Im E, left reversed 0.73821 meV
 -2 Im E, both reversed -1.49844 meV
closed lead edge 0.40 eV: phase peak 0.1545569 eV
 decaying root 0.1545569, principal root 0.1529059 eV
 Gamma 0.70537 meV, peak height*Gamma/4 1.00053
omitted effect: shift of E_r in meV, Gamma ratio
 polarization 1.0 uC/cm2: -1.86, 1.027
 barrier 0.1 eV lower: -5.51, 1.431
 two-band barrier, gap 3.2 eV: 9.16, 1.793
 in-plane energy kT: -0.26, 1.018
 well +0.25 nm: -24.18, 0.681
hbar/tau at 400 cm2/Vs: 9.14 meV
kT at 300 K: 25.85 meV
biased well: 1.41e+11 cm^-2, charging 2.64 meV
bias field 0.375 MV/cm, bias energy/3C gap 0.062
tests ok
```
